# The bias ramp that holds an insulating surface at constant potential: a numerical check

```python
"""Bias ramp that holds an insulating surface at constant potential.

Result under test: dVb/dt = -(Ji - Je)/cd, which becomes -Ji/cd when
Je is negligible compared with Ji.
Vb: electrode voltage; Vs: surface potential (plasma = 0);
Ji, Je: ion and electron current densities; cd: dielectric capacitance/area;
cs: quasi-static sheath capacitance/area, the change of electron charge with Vs.
The test is a particle simulation: cold ions move in the self-consistent field,
electrons are Boltzmann distributed, and the surface collects charge.
Inside the simulation, lengths are in Debye lengths, speeds in Bohm speeds,
potentials in electron temperatures and densities in edge densities.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

# Chosen physical parameters
te = 3.0                       # electron temperature, eV (also volts)
n0 = 1.0e16                    # density at reference plane, m^-3
mach = 1.2                     # ion entry speed / Bohm speed
ion_mass = 39.95 * const.atomic_mass
thickness, eps_r = 0.5e-3, 4.0
v_hold, ramp_time = -100.0, 4.0e-6

e, eps0 = const.e, const.epsilon_0
debye = np.sqrt(eps0 * te / (n0 * e))
bohm = np.sqrt(e * te / ion_mass)
t_unit = debye / bohm
ji = e * n0 * mach * bohm
cd = eps0 * eps_r / thickness
slope = -ji / cd
je_scale = np.sqrt(ion_mass / (2 * np.pi * const.m_e))

# Numerical parameters of the particle simulation
length, cells = 30.0, 300
h = length / cells
nodes = np.linspace(0.0, length, cells + 1)
dt, per_step = 0.05, 4
delta = dt / per_step
weight = mach * delta


def surface_field(p):
    """Steady sheath field where the scaled potential is p."""
    g = mach * (np.sqrt(mach**2 - 2 * p) - mach) + np.exp(p) - 1
    return np.sqrt(2 * np.maximum(g, 0.0))


def sheath_capacitance(v):
    """Quasi-static sheath capacitance per area in F/m^2."""
    p = v / te
    return eps0 / debye * (1 - np.exp(p)) / surface_field(p)


def steady_profile(p_surface):
    sol = solve_ivp(lambda y, p: surface_field(p), (0, length), [p_surface],
                    t_eval=nodes, rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0][::-1].copy()


def solve_potential(phi, ion_charge, sigma, p_bias, kappa):
    """Newton solution of Poisson's equation with a dielectric boundary."""
    phi = phi.copy()
    phi[0] = 0.0
    volume = np.full(cells, h)
    volume[-1] = h / 2
    band = np.zeros((2, cells))
    band[1, :-1] = -1 / h
    for _ in range(60):
        electrons = volume * np.exp(phi[1:])
        res = electrons - ion_charge[1:]
        res[:-1] += (2 * phi[1:-1] - phi[:-2] - phi[2:]) / h
        res[-1] += ((phi[-1] - phi[-2]) / h
                    + kappa * (phi[-1] - p_bias) - sigma)
        band[0] = 2 / h + electrons
        band[0, -1] = 1 / h + kappa + electrons[-1]
        change = solveh_banded(band, -res, lower=True, check_finite=False)
        phi[1:] += change
        if np.max(np.abs(change)) < 1e-8:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def simulate(v_start, bias_slope, duration, cap=cd, v_step=0.0):
    """Return time (s), Vs (V), ion impact energies (eV), electron charge
    (C/m^2) and collected electron charge (C/m^2)."""
    kappa = cap * debye / eps0
    p_start = v_start / te
    rate = bias_slope * t_unit / te
    phi = steady_profile(p_start)
    speed = np.sqrt(mach**2 - 2 * phi)
    flight = cumulative_trapezoid(1 / speed, nodes, initial=0)
    ages = np.arange(0.5 * delta, flight[-1], delta)
    x = np.interp(ages, flight, nodes)
    v = np.sqrt(mach**2 - 2 * np.interp(x, nodes, phi))
    field = -np.gradient(phi, h, edge_order=2)
    v -= 0.5 * dt * np.interp(x, nodes, field)
    # Before any step the electrode is at the surface potential.
    sigma = -surface_field(p_start)
    new_x = mach * delta * (np.arange(per_step) + 0.5)
    new_v = np.full(per_step, mach)
    steps = int(round(duration / t_unit / dt))
    surface, electron_charge, collected, impacts = [], [], [], []
    lost_electrons = 0.0
    for step in range(steps + 1):
        cell = np.minimum((x / h).astype(int), cells - 1)
        frac = x / h - cell
        charge = weight * (np.bincount(cell, 1 - frac, cells + 1)
                           + np.bincount(cell + 1, frac, cells + 1))
        p_bias = p_start + v_step / te + rate * step * dt
        phi = solve_potential(phi, charge, sigma, p_bias, kappa)
        surface.append(phi[-1])
        electron_charge.append(np.trapezoid(np.exp(phi), nodes)
                               if hasattr(np, "trapezoid")
                               else np.trapz(np.exp(phi), nodes))
        collected.append(lost_electrons)
        field = -np.gradient(phi, h, edge_order=2)
        v += dt * np.interp(x, nodes, field)
        x += dt * v
        hit = x >= length
        middle = x[hit] - 0.5 * dt * v[hit]
        impacts.extend(0.5 * v[hit]**2 + field[-1] * (length - middle))
        electron_dose = dt * je_scale * np.exp(phi[-1])
        lost_electrons += electron_dose
        sigma += weight * np.count_nonzero(hit) - electron_dose
        x = np.concatenate((new_x, x[~hit]))
        v = np.concatenate((new_v, v[~hit]))
    unit_charge = e * n0 * debye
    return (np.arange(steps + 1) * dt * t_unit, te * np.array(surface),
            te * np.array(impacts), unit_charge * np.array(electron_charge),
            unit_charge * np.array(collected))


# Holding: two surface potentials and two dielectric capacitances
t, vs, energy, _, _ = simulate(v_hold, slope, ramp_time)
hold_error = np.max(np.abs(vs - v_hold))
_, vs_half, _, _, _ = simulate(-50.0, slope, ramp_time)
half_error = np.max(np.abs(vs_half + 50.0))
_, vs_thin, _, _, _ = simulate(v_hold, -ji / (2 * cd), ramp_time, cap=2 * cd)
thin_error = np.max(np.abs(vs_thin - v_hold))
assert max(hold_error, half_error, thin_error) < 0.5
entry_energy = 0.5 * mach**2 * te
expected_energy = -v_hold + entry_energy
assert abs(energy.mean() - expected_energy) < 0.7
assert energy.std() < 0.7

# Slopes ten percent too weak and too steep: half the difference of the late
# surface drifts, which largely cancels the asymmetry between the two
_, vs_weak, _, _, _ = simulate(v_hold, 0.9 * slope, ramp_time)
_, vs_steep, _, _, _ = simulate(v_hold, 1.1 * slope, ramp_time)
late = t > 0.5 * ramp_time
drift = np.polyfit(t[late], 0.5 * (vs_weak - vs_steep)[late], 1)[0]
cs = sheath_capacitance(v_hold)
drift_formula = 0.1 * abs(slope) * cd / (cd + cs)
# Five percent allows for finite ion transit and the changing sheath.
assert abs(drift / drift_formula - 1) < 0.05

# Sheath capacitance against electron content of separately solved profiles
content = [np.sum(0.5 * (np.exp(p[1:]) + np.exp(p[:-1]))) * h
           for p in (steady_profile((v_hold + s) / te) for s in (-3.0, 3.0))]
cs_difference = e * n0 * debye * (content[1] - content[0]) / 6.0
assert abs(cs_difference / cs - 1) < 0.01

# Flat bias: charge balance in a transient and broad ion energies
flat_time = 1.0e-6
t_flat, vs_flat, energy_flat, qe, lost = simulate(v_hold, 0.0, flat_time)
_, _, energy_short, _, _ = simulate(v_hold, slope, flat_time)
dielectric_charge = cd * (vs_flat[-1] - vs_flat[0])
balance = ji * t_flat[-1] - lost[-1] - (qe[-1] - qe[0])
assert abs(balance / dielectric_charge - 1) < 0.02
assert vs_flat[-1] > v_hold + 30
assert energy_flat.std() > 10 * energy_short.std()

# Appreciable electron current: the net current sets the slope
v_low = -15.0
je_low = e * n0 * bohm * je_scale * np.exp(v_low / te)
net_slope = -(ji - je_low) / cd
_, vs_net, _, _, _ = simulate(v_low, net_slope, 2e-6)
_, vs_ion, _, _, _ = simulate(v_low, slope, 2e-6)
net_error = np.max(np.abs(vs_net - v_low))
assert net_error < 0.3
assert vs_ion[-1] < -20.0

# Bias step followed by the correct ramp: settling after the ion transient
v_before, v_step = -50.0, -60.0
t_step, vs_step, _, _, _ = simulate(v_before, slope, ramp_time, v_step=v_step)
settled = vs_step[t_step > 0.75 * ramp_time].mean()


def step_balance(v):
    sheath_charge = quad(sheath_capacitance, v_before, v)[0]
    return v - v_before + sheath_charge / cd - v_step


settled_formula = brentq(step_balance, v_before + v_step, v_before)
assert abs(settled - settled_formula) < 1.0

# Generator behind a blocking capacitor, with electrode capacitance to ground
area, c_block, c_ground = 0.03, 20e-9, 1e-9
c_diel, c_sheath, ion_current = area * cd, area * cs, area * ji
gen_slope = -ion_current * (c_block + c_diel + c_ground) / (c_block * c_diel)
gen_current = -ion_current * (1 + c_ground / c_diel)
matrix = np.array([[c_block + c_ground + c_diel, -c_diel],
                   [-c_diel, c_diel + c_sheath]])
electrode_rate, surface_rate = np.linalg.solve(
    matrix, [c_block * gen_slope, ion_current])
assert abs(surface_rate / slope) < 1e-10
assert abs(electrode_rate / slope - 1) < 1e-10
assert abs(c_block * (gen_slope - electrode_rate) / gen_current - 1) < 1e-10

# Printed results
us = 1e-6
print(f"electron temperature: {te:.1f} eV")
print(f"edge density: {n0:.1e} m^-3")
print(f"ion entry speed / Bohm speed: {mach:.2f}")
print(f"dielectric thickness: {thickness*1e3:.2f} mm")
print(f"relative permittivity: {eps_r:.1f}")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"Bohm speed: {bohm:.1f} m/s")
print(f"Debye length / Bohm speed: {t_unit/us:.4f} us")
print(f"ion current density Ji: {ji:.4f} A/m^2")
print(f"dielectric capacitance cd: {cd*1e9:.3f} nF/m^2")
print(f"required slope -Ji/cd: {slope*us:.3f} V/us")
print(f"required slope -Ji/cd: {slope:.4e} V/s")
print(f"ramp duration: {ramp_time/us:.2f} us")
print(f"bias at start: {v_hold:.2f} V")
print(f"bias at end: {v_hold+slope*ramp_time:.2f} V")
print(f"bias change: {slope*ramp_time:.2f} V")
print(f"largest Vs error, hold at -100 V: {hold_error:.4f} V")
print(f"largest Vs error, hold at -50 V: {half_error:.4f} V")
print(f"largest Vs error, doubled cd, half slope: {thin_error:.4f} V")
print(f"ion entry energy: {entry_energy:.3f} eV")
print(f"expected impact energy: {expected_energy:.3f} eV")
print(f"simulated mean impact energy: {energy.mean():.3f} eV")
print(f"impact energy std, full ramp: {energy.std():.4f} eV")
es = surface_field(v_hold / te) * te / debye
print(f"sheath field at surface: {es/1e3:.3f} kV/m")
print(f"sheath capacitance cs, formula: {cs*1e9:.3f} nF/m^2")
print(f"cs from electron content: {cs_difference*1e9:.3f} nF/m^2")
print(f"cd/(cd+cs): {cd/(cd+cs):.4f}")
print(f"drift for 10% slope error, formula: {drift_formula*us:.3f} V/us")
print(f"half-difference of drifts for +/-10% slope error, simulation: {drift*us:.3f} V/us")
print(f"flat-bias duration: {flat_time/us:.2f} us")
print(f"flat bias, final Vs: {vs_flat[-1]:.2f} V")
print(f"flat bias, dielectric charge: {dielectric_charge*1e6:.4f} uC/m^2")
print(f"flat bias, current balance: {balance*1e6:.4f} uC/m^2")
print(f"flat bias, mean impact energy: {energy_flat.mean():.2f} eV")
print(f"flat bias, impact energy std: {energy_flat.std():.2f} eV")
print(f"ramp, same duration, energy std: {energy_short.std():.4f} eV")
print(f"electron current density at -15 V: {je_low:.4f} A/m^2")
print(f"net-current slope at -15 V: {net_slope*us:.3f} V/us")
print(f"largest Vs error with net slope: {net_error:.4f} V")
print(f"Vs after 2 us with ion-only slope: {vs_ion[-1]:.2f} V")
print(f"step test, Vs before step: {v_before:.1f} V")
print(f"step test, bias step: {v_step:.1f} V")
print(f"step test, Vs just after step: {vs_step[0]:.2f} V")
print(f"step test, settled Vs, simulation: {settled:.2f} V")
print(f"step test, settled Vs, formula: {settled_formula:.2f} V")
print(f"electrode area: {area:.3f} m^2")
print(f"total ion current: {ion_current:.4f} A")
print(f"total dielectric capacitance: {c_diel*1e9:.3f} nF")
print(f"blocking capacitance: {c_block*1e9:.1f} nF")
print(f"electrode-to-ground capacitance: {c_ground*1e9:.1f} nF")
print(f"generator slope: {gen_slope*us:.3f} V/us")
print(f"generator current: {gen_current:.4f} A")
print("all tests passed")
```

Output:

```
electron temperature: 3.0 eV
edge density: 1.0e+16 m^-3
ion entry speed / Bohm speed: 1.20
dielectric thickness: 0.50 mm
relative permittivity: 4.0
Debye length: 0.1288 mm
Bohm speed: 2691.7 m/s
Debye length / Bohm speed: 0.0478 us
ion current density Ji: 5.1752 A/m^2
dielectric capacitance cd: 70.834 nF/m^2
required slope -Ji/cd: -73.061 V/us
required slope -Ji/cd: -7.3061e+07 V/s
ramp duration: 4.00 us
bias at start: -100.00 V
bias at end: -392.24 V
bias change: -292.24 V
largest Vs error, hold at -100 V: 0.0196 V
largest Vs error, hold at -50 V: 0.0192 V
largest Vs error, doubled cd, half slope: 0.0109 V
ion entry energy: 2.160 eV
expected impact energy: 102.160 eV
simulated mean impact energy: 102.133 eV
impact energy std, full ramp: 0.0031 eV
sheath field at surface: 90.016 kV/m
sheath capacitance cs, formula: 17.799 nF/m^2
cs from electron content: 17.799 nF/m^2
cd/(cd+cs): 0.7992
drift for 10% slope error, formula: 5.839 V/us
half-difference of drifts for +/-10% slope error, simulation: 5.835 V/us
flat-bias duration: 1.00 us
flat bias, final Vs: -39.57 V
flat bias, dielectric charge: 4.2790 uC/m^2
flat bias, current balance: 4.2790 uC/m^2
flat bias, mean impact energy: 75.96 eV
flat bias, impact energy std: 17.07 eV
ramp, same duration, energy std: 0.0034 eV
electron current density at -15 V: 3.1284 A/m^2
net-current slope at -15 V: -28.896 V/us
largest Vs error with net slope: 0.0019 V
Vs after 2 us with ion-only slope: -24.08 V
step test, Vs before step: -50.0 V
step test, bias step: -60.0 V
step test, Vs just after step: -104.41 V
step test, settled Vs, simulation: -96.83 V
step test, settled Vs, formula: -96.84 V
electrode area: 0.030 m^2
total ion current: 0.1553 A
total dielectric capacitance: 2.125 nF
blocking capacitance: 20.0 nF
electrode-to-ground capacitance: 1.0 nF
generator slope: -84.477 V/us
generator current: -0.2283 A
all tests passed
```
